\section*{Is the prefactor of interband tunnelling $1$ or $\pi^2/9$?}

\textbf{Question.} For direct tunnelling in a uniform field $F$, Kane's generation rate is
\begin{equation}
G_{\rm K}=\frac{q^2F^2\sqrt{m_r}}{18\pi\hbar^2\sqrt{E_g}}\,
\exp\!\left(-\frac{\pi\sqrt{m_r}\,E_g^{3/2}}{2\hbar qF}\right),
\end{equation}
which contains a tunnelling probability with prefactor $\pi^2/9$. But a two-band Hamiltonian with $k=qFt/\hbar$ looks like a Landau--Zener crossing, and that has prefactor $1$. Which is right for the two-band model? And what happens in a Hg$_{1-x}$Cd$_x$Te junction near the zero-gap composition, where the exponent goes to zero?

\section*{Answer}

For the two-band model the prefactor is $1$. The factor $\pi^2/9$ is the weak-field limit of first-order adiabatic perturbation theory. The six problems below show this step by step.

Conventions: $q>0$ is the elementary charge, $k$ is the wavevector component along the force $qF$, and $k_\perp$ is the magnitude of the transverse part. The energy zero is at midgap, and $\Delta=E_g/2$.

\subsection*{Problem 1. Velocity, mass and transverse motion}

Take the isotropic two-band model
\begin{equation}
H=\Delta\beta+\hbar v(\alpha_1k+\alpha_2k_2+\alpha_3k_3),
\end{equation}
where the $4\times4$ Dirac matrices square to one and anticommute. Relate $v$ to the band-edge mass, and reduce the problem at fixed $k_\perp$ to two levels.

\textbf{Solution.} Squaring $H$ removes all cross terms, so
\begin{equation}
E=\pm\sqrt{\Delta^2+\hbar^2v^2(k^2+k_\perp^2)} .
\end{equation}
Each band is doubly degenerate. The curvature at the edge is $\hbar^2v^2/\Delta=\hbar^2/m^*$, hence
\begin{equation}
v^2=\frac{E_g}{2m^*}=\frac{E_g}{4m_r},\qquad m_r=\frac{m^*}{2}.
\end{equation}
Here $m^*$ is the mass of either band and $m_r$ is the reduced mass of the pair.

At fixed $k_\perp$ the terms without $k$ combine into $\Delta_\perp\beta'$, where $\Delta_\perp^2=\Delta^2+\hbar^2v^2k_\perp^2$ and $\beta'^2=1$. Since $\beta'$ anticommutes with $\alpha_1$, a change of basis gives two identical blocks
\begin{equation}
h(k)=\hbar vk\,\sigma_z+\Delta_\perp\sigma_x .
\end{equation}
Problems 2 to 4 treat one block at $k_\perp=0$. Replacing $\Delta$ by $\Delta_\perp$ restores the general case.

\subsection*{Problem 2. From a static field to a time}

Show that the stationary problem in a uniform field is a two-level crossing in time.

\textbf{Solution.} The potential energy is $-qFr$, with $r=i\,d/dk$ in the wavevector representation. The stationary equation becomes
\begin{equation}
iqF\frac{d\psi}{dk}=[h(k)-E]\psi .
\end{equation}
With $k=qFt/\hbar$ this is the time-dependent Schr\"odinger equation, and $E$ contributes a common phase. Define
\begin{equation}
\tau=t\sqrt{\frac{vqF}{\hbar}},\qquad \gamma=\frac{\Delta^2}{\hbar vqF}.
\end{equation}
The two components then obey
\begin{equation}
ia'=\tau a+\sqrt\gamma\,b,\qquad ib'=\sqrt\gamma\,a-\tau b .
\end{equation}
State $a$ belongs to the lower band at $\tau\to-\infty$ and to the upper band at $\tau\to+\infty$. Remaining in $a$ is therefore interband tunnelling.

\subsection*{Problem 3. The exact probability}

Find the probability $T$ of remaining in $a$.

\textbf{Solution.} Eliminating $b$ gives
\begin{equation}
a''+(\tau^2+\gamma+i)\,a=0 .
\end{equation}
This equation is even in $\tau$. Starting from $a=1$, $b=0$ at $\tau=0$, the solution is even:
\begin{equation}
p(\tau)=e^{-i\tau^2/2}\,{}_1F_1\!\left(\tfrac{i\gamma}{4};\tfrac12;i\tau^2\right).
\end{equation}
Starting from $a=0$, $b=1$, the component $a=r(\tau)$ is odd.

The Hamiltonian is Hermitian and traceless, so the propagator from $0$ to $\tau$ is unitary with determinant one. Its first row is $(p,r)$ and its second row is $(-r^*,p^*)$. The propagator from $0$ to $-\tau$ has $r$ replaced by $-r$. Combining them, the amplitude to remain in $a$ from $-\tau$ to $\tau$ is
\begin{equation}
|p|^2-|r|^2=2|p|^2-1 .
\end{equation}

For $s\to\infty$ the Kummer function obeys
\begin{equation}
{}_1F_1\!\left(\tfrac{i\gamma}{4};\tfrac12;is\right)=
\frac{\Gamma(1/2)}{\Gamma(1/2-i\gamma/4)}(-is)^{-i\gamma/4}+O(s^{-1/2}).
\end{equation}
With $|\Gamma(1/2+iy)|^2=\pi/\cosh\pi y$ this yields
\begin{equation}
|p|^2\to\cosh\!\left(\frac{\pi\gamma}{4}\right)e^{-\pi\gamma/4}=\frac{1+e^{-\pi\gamma/2}}{2}.
\end{equation}
The amplitude is $e^{-\pi\gamma/2}$, and its square is
\begin{equation}
T=e^{-\pi\gamma}=\exp\!\left[-\frac{\pi(E_g/2)^2}{\hbar vqF}\right]
=\exp\!\left(-\frac{\pi\sqrt{m_r}\,E_g^{3/2}}{2\hbar qF}\right).
\end{equation}
No expansion in $\gamma$ was made. The exponent is Kane's, and the prefactor is $1$.

\subsection*{Problem 4. Where $\pi^2/9$ comes from}

Calculate the same probability to first order in the coupling between the adiabatic bands.

\textbf{Solution.} Let $u=\hbar vk/\Delta=\sinh\zeta$. The instantaneous eigenstates rotate through half the angle $\arctan u$, so their coupling has magnitude $du/[2(1+u^2)]=d\zeta/(2\cosh\zeta)$. The phase from the energy difference is $\gamma\varphi$, with
\begin{equation}
\varphi=2\int_0^u\!\sqrt{1+s^2}\,ds=\zeta+\tfrac12\sinh2\zeta .
\end{equation}
Holding the initial amplitude at $1$ gives the first-order amplitude
\begin{equation}
A_1=\int_{-\infty}^{\infty}\frac{e^{i\gamma\varphi(\zeta)}}{2\cosh\zeta}\,d\zeta .
\end{equation}

For $0\le{\rm Im}\,\zeta\le\pi/2$ the imaginary part of $\varphi$ is not negative, so the path may be raised to $\zeta=y+i\pi/2$, passing below the pole at $y=0$. There $\varphi=i\pi/2-g(y)$, with $g=\frac12\sinh2y-y$. The half circle contributes $\pi/2$, and the rest is a principal value:
\begin{equation}
A_1=K(\gamma)\,e^{-\pi\gamma/2},\qquad
K=\frac{\pi}{2}-\int_0^\infty\frac{\sin[\gamma g(y)]}{\sinh y}\,dy .
\end{equation}

Now use $g$ as the variable, with $dg=2\sinh^2y\,dy$. The integral becomes $\int_0^\infty h\,\sin(\gamma g)\,dg/g$, where $h=g/(2\sinh^3y)$ tends to $1/3$ at $g=0$. Since $h$ has bounded variation and $h/g$ is integrable away from zero, Dirichlet's theorem and the Riemann--Lebesgue lemma give $\pi/6$ as $\gamma\to\infty$. Therefore
\begin{equation}
K\to\frac{\pi}{2}-\frac{\pi}{6}=\frac{\pi}{3},\qquad
\frac{|A_1|^2}{T}\to\frac{\pi^2}{9}.
\end{equation}
In this weak-field limit first order is high by 9.7 percent. Taking $\gamma$ larger does not remove the error, because the omitted orders carry the same exponential.

At finite $\gamma$ the ratio is $K^2$. Raising the path to ${\rm Im}\,\zeta=\pi/4$ instead gives a form suited to numerical work:
\begin{equation}
K=\sqrt2\int_0^\infty e^{\gamma(\pi/4-\frac12\cosh2y)}\,
\frac{\cos\gamma y\,\cosh y+\sin\gamma y\,\sinh y}{\cosh2y}\,dy .
\end{equation}

\subsection*{Problem 5. The generation rate}

Find the number of pairs generated per volume and time, for a full valence band and an empty conduction band.

\textbf{Solution.} Per unit length and per transverse state, $qF/(2\pi\hbar)$ electrons cross $k=0$ each second. The two blocks give a factor 2, so
\begin{equation}
G=2\,\frac{qF}{2\pi\hbar}\int\!\frac{d^2k_\perp}{(2\pi)^2}\,
\exp\!\left[-\frac{\pi(\Delta^2+\hbar^2v^2k_\perp^2)}{\hbar vqF}\right].
\end{equation}
The Gaussian integral over $d^2k_\perp$ is $qF/(\hbar v)$. Hence
\begin{equation}
G=\frac{q^2F^2}{4\pi^3\hbar^2v}\,e^{-\pi\gamma}
=\frac{q^2F^2\sqrt{m_r}}{2\pi^3\hbar^2\sqrt{E_g}}\,
\exp\!\left(-\frac{\pi\sqrt{m_r}\,E_g^{3/2}}{2\hbar qF}\right).
\end{equation}
Multiplying by $\pi^2/9$ turns $1/(2\pi^3)$ into $1/(18\pi)$ and reproduces $G_{\rm K}$. The two rates differ by this factor alone.

\subsection*{Problem 6. Hg$_{1-x}$Cd$_x$Te near zero gap}

Apply the result to a model junction of this alloy at $x\ge x_0$, where $x_0$ is the zero-gap composition. The uniform field is 1 V/$\mu$m. Assume a composition-independent velocity $v=$ 1 nm/fs and a linear gap $E_g=S(x-x_0)$ with an assumed slope $S=$ 1.5 eV. The bands are those of Problem 1, filled as in Problem 5.

\textbf{Solution.} At $x-x_0=$ 0.04 the gap is 60.0 meV, and the mass is $m^*=E_g/(2v^2)=$ 0.00528 free-electron masses. The crossing parameter is $\gamma=$ 1.37, which gives $T=$ 0.0136. The same steps fill the table, with $T$ at $k_\perp=0$ and $G$ in $\mu$m$^{-3}\,$fs$^{-1}$.

\begin{center}
\begin{tabular}{ccccccc}
$x-x_0$ & $E_g$ (meV) & $\gamma$ & $T$ & $(\pi^2/9)T$ & $K^2T$ & $G$\\
\hline
0.01 & 15.0 & 0.0855 & 0.765 & 0.838 & 1.37 & 14.2\\
0.02 & 30.0 & 0.342 & 0.342 & 0.375 & 0.520 & 6.36\\
0.03 & 45.0 & 0.769 & 0.0893 & 0.0979 & 0.124 & 1.66\\
0.04 & 60.0 & 1.37 & 0.0136 & 0.0149 & 0.0179 & 0.254
\end{tabular}
\end{center}

The column $K^2T$ is the full first-order result. In every row it lies above $(\pi^2/9)T$, because these values of $\gamma$ are not in the weak-field limit. In the last row it is high by 31.3 percent, and in the first row it exceeds $1$, which no probability can do.

At $x=x_0$ the three expressions separate completely:
\begin{itemize}
\item The exact result is $T=1$ at $k_\perp=0$. With $\Delta=0$ the two states are uncoupled, and the electron passes straight through.
\item Kane's prefactor, extended to this point, gives $\pi^2/9=$ 1.10.
\item First-order theory itself gives $K(0)^2=\pi^2/4=$ 2.47.
\end{itemize}

The factor $1/\sqrt{E_g}$ in $G$ causes no divergence at fixed $v$, because $m_r=E_g/(4v^2)$ vanishes with the gap and $\sqrt{m_r/E_g}=1/(2v)$. The rate tends to
\begin{equation}
G(x\to x_0)=\frac{q^2F^2}{4\pi^3\hbar^2v},
\end{equation}
which for the model junction is 18.6 $\mu$m$^{-3}\,$fs$^{-1}$.